# Gaussian basis convergence for Dirac ions with point and finite nuclei, part 2

We compute the 1s$_{1/2}$ energy $E$ of a hydrogen-like ion in a Gaussian basis, in Hartree atomic units with $c=137.035999$ and $E$ counted from the rest mass. The radial parts are $P/r$ (large) and $Q/r$ (small). With $D=d/dr-1/r$ and $w=(E-V)/c$,

$$P'=\frac{P}{r}+(2c+w)Q,\qquad Q'=-\frac{Q}{r}-wP .\tag{1}$$

For a point nucleus, $V=-Z/r$, the solution is $P=Ar^\gamma e^{-Zr}$, $Q=y_0P$, with $\gamma=\sqrt{1-Z^2/c^2}$, $y_0=(\gamma-1)c/Z$ and $E=c^2(\gamma-1)$.

The $N$ exponents are $\zeta_k=\zeta_1\beta^{k-1}$, and $R=\zeta_{\max}^{-1/2}$. Restricted kinetic balance pairs the large functions $f_k=re^{-\zeta_kr^2}$ with the small functions $h_k=r^2e^{-\zeta_kr^2}$. With $p=\zeta_i+\zeta_j$, their overlaps are $\langle f_i|f_j\rangle=\sqrt\pi/(4p^{3/2})$ and $\langle h_i|h_j\rangle=3\sqrt\pi/(8p^{5/2})$.

A basis solution $(\tilde P,\tilde Q)=(P,Q)+(\delta_P,\delta_Q)$ of energy $\tilde E$ has $\tilde P/r$ and $\tilde Q/r^2$ even and flat inside $R$. For a point nucleus this gives two mismatches: $P/r$ diverges, and $Q\sim r^\gamma$. The energy error is

$$\tilde E-E=\int_0^\infty\!\Big[(V-E)\delta_P^2+2c\,\delta_Q D\delta_P+(V-2c^2-E)\delta_Q^2\Big]dr .\tag{2}$$

The dilation $r\to\sqrt\beta\,r$ maps the tight end of the basis for $N$ onto that for $N+1$. For a point nucleus and $R\ll Z/2c^2$ it gives $\delta=AR^\gamma F(r/R)$ and, with $x=r/R$,

$$\tilde E_N-E\simeq A^2K\,R^{2\gamma}=C\,\zeta_{\max}^{-\gamma},\qquad K=\int_0^\infty F^{T}H_0F\,dx .\tag{3}$$

Here $H_0$ is the radial Dirac operator minus $E$, without the constants $E$ and $2c^2$. The error from the Schrödinger cusp falls instead as $Z^5\zeta_{\max}^{-3/2}=Z^5R^3$.

The example is Hg$^{79+}$: $Z=80$, $\gamma=0.811906$, $\zeta_1=40$ bohr$^{-2}$, $\beta=1.6$, with point-nucleus energy $-3532.19$ Eh.

The question now is whether it is a contradiction that, as $Z/c\to0$, the Dirac power $\gamma$ tends to 1 and not to $3/2$.

**A.** No, because the coefficient shrinks and the regime recedes. For small $Z/c$, $y_0\simeq-Z/2c$ and $\gamma-1\simeq-Z^2/2c^2$. The whole of $Q$ is mismatched inside $R$, so $\delta_Q$ is of order $Z/c$. In $P=Ar[1+(\gamma-1)\ln r+\dots]$ the first term has the form of the basis, so $\delta_P$ is of order $(Z/c)^2$. In $K$ the term $Z\delta_Q^2/r$ and the cross term $c\,\delta_QD\delta_P$ are then both of order $Z(Z/c)^2$. With $A^2\simeq4Z^3$ the term (3) scales as $Z^4(Z/c)^2R^2$, and it equals the cusp term $Z^5R^3$ at $R\sim Z/c^2$, the radius where $Z/r$ overtakes $2c^2$. By this counting the power approaches $3/2$ only deep inside the window $Z^2\ll\zeta_{\max}\ll4c^4/Z^2$, and $\gamma$ far beyond it. The counting fixes no numerical factors, and the change from one power to the other sets in well below $4c^4/Z^2$. For $Z=10$ and $\beta=1.6$, where the window runs from $10^2$ to $1.4\times10^7$, the local power is 1.43, 1.40, 1.30 and 1.06 at $\zeta_{\max}=1.2\times10^3$, $1.2\times10^4$, $1.3\times10^5$ and $1.4\times10^7$. The crossover thus lies about two decades below the upper limit, and $3/2$ is not reached at any of these points. For mercury the two limits, $6.4\times10^3$ and $2.2\times10^5$, differ by a factor of only 34, which leaves no room for a separate $3/2$ regime.

**Q.** A real nucleus has a size. What changes if the model has one?

**A.** Take a Gaussian charge $\rho=Z(\xi/\pi)^{3/2}e^{-\xi r^2}$. The ratio of the two overlap integrals above gives $\langle r^2\rangle=3/(2\xi)$. The potential is $V=-Z\,\mathrm{erf}(\sqrt\xi\,r)/r$, since $(rV)''/r=4Z\xi^{3/2}e^{-\xi r^2}/\sqrt\pi=4\pi\rho$ and $V\to-Z/r$ at large $r$. Substituting $u=sr$ in the definition of erf,

$$V(r)=-\frac{2Z}{\sqrt\pi}\int_0^{\sqrt\xi}e^{-s^2r^2}ds ,\tag{4}$$

so $V$ is even, entire, and a superposition of Gaussians with exponents up to $\xi$. Integration by parts gives $\int re^{-pr^2}\mathrm{erf}(\sqrt\xi\,r)dr=\frac1{2p}\sqrt{\xi/(p+\xi)}$, and $-d/dp$ of this gives the small-component integral; both were tested by quadrature.

Put $P=ra$ and $Q=rb$ in (1). Then $P'-P/r=ra'$ and $Q'+Q/r=rb'+2b$, so $a'=(2c+w)b$ and $(r^2b)'=-r^2wa$. With $a(0)=1$,

$$a=1+\int_0^r(2c+w)\,b\,ds,\qquad b=-\frac1{r^2}\int_0^rs^2\,w\,a\,ds .\tag{5}$$

Iterate from $a=1$. Since $w$ is even, an even $a$ yields an odd $b$, and an odd $b$ yields an even correction to $a$. On a complex disc let $M$ bound $|w|$ and $|2c+w|$. A term bounded by $(M|r|)^k/k!$ is mapped to one bounded by $M^{k+1}|r|^{k+1}/[k!\,(k+1)]$ by the first integral and with $k+3$ in place of $k+1$ by the second, so the $k$-th term is bounded by $(M|r|)^k/k!$. The series converges uniformly on every disc. Hence $P/r$ and $Q/r^2=b/r$ are even and entire, which is the form of the basis, and both mismatches are gone.

The reference energy comes from a route without Gaussians. The ratio $y=Q/P$ obeys $y'=Q'/P-yP'/P=-2y/r-w-(2c+w)y^2$ by (1). It is integrated outward from $y\simeq-rw(0)/3$, the first term of (5), and inward from large $r$, and $E$ is adjusted until the two meet at $r=1/Z$. For the point nucleus this reproduces the closed form, tested to $10^{-7}$ Eh. At $r=\xi^{-1/2}$ the power series of (5) and the integration both give $y=-0.1870895098$.

With an rms radius of 5.5 fm, a rough two-figure size for mercury, $r_{\rm rms}=1.03935\times10^{-4}$ bohr and $\xi=1.5/r_{\rm rms}^2=1.3886\times10^8$ bohr$^{-2}$. The energy is $-3530.180$ Eh, which lies $2.012$ Eh or 54.8 eV above the point value. It omits QED, recoil and the true shape of the charge. The digits belong to the model: a uniform sphere of the same rms radius gives a shift of 2.032 Eh and a Gaussian of 5.46 fm gives 1.992 Eh, so for mercury itself the shift is fixed only to about 0.02 Eh by these choices.

**Q.** Smoothness alone does not say how tight the basis must be. What bounds the exponents?

**A.** The iteration keeps track of them. Multiplying by $V$ raises an exponent by at most $\xi$, by (4). The integrals in (5) do not raise it, since with $s=tr$

$$\int_0^rs^ke^{-\sigma s^2}ds=r^{k+1}\int_0^1t^ke^{-\sigma t^2r^2}dt ,$$

which contains exponents $\sigma t^2\le\sigma$. A term with $n$ factors of $V$ is therefore a superposition of powers of $r$ times Gaussians with exponents at most $n\xi$. For real $r\le\xi^{-1/2}$, $|V|\le|V(0)|=2Z\sqrt{\xi/\pi}=1.06\times10^6$ Eh, and the $n$-th term built from $V$ alone is bounded by $(2Z/c\sqrt\pi)^n/n!=0.6587^n/n!$, about $10^{-3}$ for $n=5$; the mass term adds $2c\,\xi^{-1/2}=0.023$ to the rate. The exponents have no strict cutoff, but the terms that reach beyond $n\xi$ fall factorially. Since (2) is quadratic in $\delta$, I estimate that the energy error collapses faster than a power once $\zeta_{\max}$ is a few $\xi$. That last step is an estimate, not a proof.

The numbers show more than the estimate. Relative to the shooting value the errors at $N=30$ to $33$ are $3.41\times10^{-3}$, $3.24\times10^{-4}$, $8.97\times10^{-6}$ and $2.4\times10^{-8}$ Eh. The successive gains are 10.5, 36 and about 370, where the point nucleus gains $1/0.68277=1.46$ each time. The collapse occurs near $\xi$, not at a few $\xi$: $10^{-6}$ Eh is reached at $\zeta_{\max}=0.98\,\xi$, with 33 functions against 63 for the point nucleus and 38 for the Schrödinger cusp. Going from $10^{-3}$ to $10^{-6}$ Eh raises $\zeta_{\max}$ by 2.6 (tested to be under 50) instead of 4722. The figure 0.98 belongs to this ladder: shifting $\zeta_1$ by fractions of a step, or taking $\beta=1.8$, puts the first basis below $10^{-6}$ Eh between $0.77\,\xi$ and $1.25\,\xi$. Why the collapse comes this early was not derived.

From $N=34$ on the error stays between $6\times10^{-11}$ and $9\times10^{-11}$ Eh. These values are measured from the shooting energy, which is not accurate at this level. Against a reference converged further, the error at $N=40$ is $3.4\times10^{-11}$ Eh, the same floor as for the point nucleus. It belongs to the ladder: four more diffuse functions leave it near $3\times10^{-11}$ Eh, while $\beta=1.5$ lowers it to about $10^{-13}$ Eh. The central value of $\tilde P/r$ saturates as well, at 3530.80 bohr$^{-3/2}$ for $\zeta_{\max}$ near both $10^{10}$ and $10^{11}$.

**Q.** How do I know that the nuclear size sets the saturation, and not some property of mercury or of this ladder of exponents?

**A.** By shrinking the model nucleus tenfold, $\xi\to100\xi$, at fixed $Z$ and fixed ladder. In the inner region the dilation argument still applies if $\xi$ is scaled with the exponents, because $rV$ depends on $\sqrt\xi\,r$ alone. At leading order the error is then $A^2\xi^{-\gamma}$ times a function of $\zeta_{\max}/\xi$, and the size shift scales as $\xi^{-\gamma}$. The shift falls from 2.0125 to 0.04864 Eh, a factor 41.4 against $100^\gamma=42.1$. The basis needed for $10^{-6}$ Eh grows from $N=33$ to $42$, a factor $1.6^9=69$ in $\zeta_{\max}$, tested to lie between 20 and 200. Pure scaling would add $\ln100/0.47000=9.8$ functions; the shortfall is under one step of the ladder and has the sign expected from the smaller prefactor. As $\xi\to\infty$ the saturation point recedes and the point law returns.

The collapse sets in gradually: from $N=23$ to $28$, still below $\xi$, the finite-nucleus error falls by a factor 35 and the point-nucleus error by 6.8. At $N=23$, where $\zeta_{\max}/\xi=0.009$, the two errors are still comparable, 2.16 Eh against 3.119 Eh. The basis energies then differ by $2.16-3.119+2.012=1.05$ Eh, about half the true shift. To first order, with $\tilde P/r$ flat over the nucleus at the value $\tilde g_0$, the difference is $\tilde g_0^2Z\int r\,\mathrm{erfc}(\sqrt\xi\,r)dr=\tilde g_0^2Z/4\xi$, which grows as slowly as $\zeta_{\max}^{1-\gamma}$. The true shift scales as $\xi^{-\gamma}$, so the ratio of the basis difference to it scales as $(\zeta_{\max}/\xi)^{1-\gamma}$ and vanishes for $\zeta_{\max}\ll\xi$. A basis that is too soft thus sees only part of the upward shift, and its finite-nucleus error is smaller than its point-nucleus error by the part it misses.

**Q.** What should I take from this for a measurement, and where does the argument stop?

**A.** The point-nucleus basis for $10^{-6}$ Eh resolves $R=(1.81\times10^{14})^{-1/2}=7.4\times10^{-8}$ bohr, about 1400 times smaller than the nuclear radius, to converge a number that lies 2 Eh from the finite-nucleus one. In the finite model the radius limits the result long before the basis does: the shift scales as $r_{\rm rms}^{2\gamma}$, so 1 % in the radius moves it by 1.6 %, or 0.03 Eh.

The derivation covers the 1s$_{1/2}$ state, one electron, restricted kinetic balance, uncontracted even-tempered exponents at fixed $\beta$, and errors above the floor of that ladder. The analyticity proof used an entire potential. A uniformly charged sphere of radius $a_0$ has $V=-Z(3-r^2/a_0^2)/2a_0$ inside, so $V''$ jumps from $Z/a_0^3$ to $-2Z/a_0^3$ at the edge. The origin is then still regular and the $r^{\gamma-1}$ divergence is absent, but the solution is not entire, the factorial estimate does not carry over, and the basis convergence for that case was not computed here.

## Computed values

```
c = 137.035999 au, Z = 80, Z/c = 0.583788, gamma = 0.811906
Q/P point = -0.322196; amplitude A = 614.650 bohr^-(gamma+1/2)
zeta_1 = 40.0 bohr^-2, beta = 1.6, ln beta = 0.47000
Z/(2c^2) = 2.1301e-03 bohr, 4c^4/Z^2 = 2.204e+05 bohr^-2
r_rms = 5.5 fm = 1.03935e-04 bohr, xi = 1.3886e+08 bohr^-2
V(0) = -1.0637e+06 Eh, 2Z/(c sqrt(pi)) = 0.6587
E point closed form = -3532.1920929 Eh = -96115.84 eV
E point shooting = -3532.1920929 Eh; E Schroedinger = -3200.0 Eh
E Gaussian nucleus shooting = -3530.1796062 Eh = -96061.08 eV
size shift = 2.012487 Eh = 54.763 eV; for 100 xi 0.048639 Eh
Q/P at r = xi^-1/2: series -0.1870895098, integration -0.1870895098
N, zmax (bohr^-2), zmax/xi, error (Eh): point, Gaussian, Schroedinger
23 1.238e+06 8.92e-03 +3.119e+00 +2.16e+00 +3.21e-02
28 1.298e+07 9.35e-02 +4.602e-01 +6.24e-02 +9.55e-04
30 3.323e+07 2.39e-01 +2.143e-01 +3.41e-03 +2.34e-04
31 5.317e+07 3.83e-01 +1.463e-01 +3.24e-04 +1.15e-04
32 8.507e+07 6.13e-01 +9.984e-02 +8.97e-06 +5.71e-05
33 1.361e+08 9.80e-01 +6.815e-02 +2.41e-08 +2.82e-05
34 2.178e+08 1.57e+00 +4.652e-02 +8.23e-11 +1.39e-05
35 3.484e+08 2.51e+00 +3.176e-02 +6.59e-11 +6.89e-06
36 5.575e+08 4.02e+00 +2.168e-02 +6.46e-11 +3.41e-06
37 8.920e+08 6.42e+00 +1.480e-02 +6.37e-11 +1.68e-06
38 1.427e+09 1.03e+01 +1.011e-02 +6.32e-11 +8.32e-07
39 2.284e+09 1.64e+01 +6.899e-03 +6.28e-11 +4.11e-07
43 1.497e+10 1.08e+02 +1.499e-03 +6.28e-11 +2.46e-08
48 1.569e+11 1.13e+03 +2.224e-04 +6.28e-11 +7.87e-10
52 1.028e+12 7.41e+03 +4.834e-05 +6.28e-11 +1.09e-10
57 1.078e+13 7.77e+04 +7.172e-06 +6.28e-11 +6.68e-11
62 1.131e+14 8.14e+05 +1.064e-06 +6.28e-11 +6.55e-11
67 1.186e+15 8.54e+06 +1.579e-07 +6.28e-11 +6.55e-11
72 1.243e+16 8.95e+07 +2.346e-08 +6.28e-11 +6.55e-11
N = 52: error 4.83359e-05 Eh, quadrature 4.83359e-05 Eh, R = 9.861e-07 bohr
share of that error inside 10 R: 0.9982, inside 1000 R: 1.0000
C = error * zmax^gamma = 2.7355e+05 Eh bohr^(-2 gamma)
error ratio per function 0.68277, beta^-gamma = 0.68277
Z = 50: measured power 0.9311, gamma = 0.9311
Z = 80: measured power 0.8119, gamma = 0.8119
Z = 110: measured power 0.5963, gamma = 0.5964
Schroedinger measured power 1.4995
extrapolated point limit minus closed form = 3.3e-11 Eh
power of central P/r 0.0941, (1-gamma)/2 = 0.0940
Gaussian nucleus central P/r: 3530.8025, 3530.8021 bohr^-3/2 (zmax 1e10, 1e11)
functions per decade: Dirac 6.03, Schroedinger 3.27
point: 1e-3 Eh N=45 zmax=3.83e+10; 1e-6 Eh N=63 zmax=1.81e+14 bohr^-2
Gaussian: 1e-3 Eh N=31 zmax=5.32e+07; 1e-6 Eh N=33 zmax=1.36e+08 bohr^-2
Schroedinger: 1e-3 Eh N=28 zmax=1.30e+07; 1e-6 Eh N=38 zmax=1.43e+09 bohr^-2
zmax growth: point 4722 (1000^(1/gamma) = 4955), Gaussian 2.6
1e-6 Eh: zmax/xi = 0.98; for 100 xi N=42, zmax/(100 xi) = 0.67
```
